\section*{Why a resonant level bows the dilute-nitride band edge so strongly}

\section{Definitions and conventions}

Replacing a little of the arsenic in GaAs by nitrogen lowers the conduction-band edge far more than a smooth average of two similar semiconductors would suggest. The mechanism studied here is a nitrogen-derived level just above the edge of a light band. The model treats the conduction edge alone, with the valence band held fixed, so a fall of the edge is a fall of the gap. Its parameters are round numbers, not a fit to GaAs.

The host has one orbital $|i\rangle$ per site of a simple cubic lattice with unit lattice constant, and
\begin{equation}
\varepsilon_{\mathbf k}=2h(3-\cos k_x-\cos k_y-\cos k_z),\qquad h>0 .
\end{equation}
The host edge is $E_c=0$ and the bandwidth is $12h$. A random fraction $c$ of the sites carries an extra level $|d_j\rangle$ of energy $E_d$, coupled by a real $V$ to the host orbital on its own site. Spin plays no part. The local host Green function is
\begin{equation}
F(z)=\frac1N\sum_{\mathbf k}\frac1{z-\varepsilon_{\mathbf k}},\qquad F_c\equiv F(0)<0 .
\end{equation}
It is negative at the edge because every $\varepsilon_{\mathbf k}$ is positive or zero, and finite there because the band is three-dimensional. Real energies inside the band mean $E+i0$.

The example takes $h=2$~eV and $V=2$~eV. Numerical integration gives $F_c=-0.1264$~eV$^{-1}$.

\section{The isolated impurity}

\subsection{The level as an energy-dependent potential}

Let $\psi_j$ and $d_j$ be the amplitudes on the two orbitals of an impurity site. The Schr\"odinger equation for the extra level is $(E-E_d)d_j=V\psi_j$. In the equation for $\psi_j$ the level enters through the term $Vd_j$, which becomes
\begin{equation}
Vd_j=v(E)\psi_j,\qquad v(E)=\frac{V^2}{E-E_d}.
\end{equation}
The impurity is thus a site potential with a pole.

\subsection{Host shift and width}

Repeated scattering from one impurity gives a geometric series,
\begin{equation}
t=v+vFv+\dots=\frac{v}{1-vF}=\frac{V^2}{E-E_d-V^2F(E)} .
\label{t}
\end{equation}
The real part of $F$ moves the level and the imaginary part broadens it. Taking the shift at the host edge defines
\begin{equation}
E_N=E_d+V^2F_c,\qquad \Delta=E_N-E_c=E_N>0 .
\end{equation}

Near the edge $\varepsilon\simeq hk^2$. The number of states per site below $E$ is $k^3/(6\pi^2)$ with $k=\sqrt{E/h}$. Differentiation gives
\begin{equation}
\rho(E)=\frac{\sqrt E}{4\pi^2h^{3/2}} .
\end{equation}
Since $\mathrm{Im}\,F=-\pi\rho$, the half-width is
\begin{equation}
\Gamma=\pi V^2\rho(E)=\frac{V^2\sqrt E}{4\pi h^{3/2}} .
\end{equation}
A light band (large $h$) has few states near its edge, so the level can stay narrow although $V$ is large.

In the example $E_N=0.2$~eV is chosen. The host shift is $V^2F_c=-0.5055$~eV, so the bare level lies at $E_d=0.7055$~eV. The formula gives $\Gamma\simeq0.050$~eV. Solving for the zero of the real part of the denominator in (\ref{t}), with the full lattice $F$ at an imaginary energy of 0.01~eV, puts the resonance at 0.199~eV with half-width 0.051~eV (0.198~eV and 0.051~eV as the imaginary energy goes to zero). The half-width is a quarter of $\Delta$: the level is a distinct resonance.

\section{Many impurities: the coherent potential}

\subsection{The self-consistency condition}

The coherent potential approximation (CPA) replaces the alloy by a uniform medium with a site potential $\Sigma(E)$, whose local Green function is $F=F(E-\Sigma)$. If one site of the medium is given the true potential $u$, the deviation is $u-\Sigma$, and summing its repeated scattering gives the local Green function
\begin{equation}
\frac{F}{1-(u-\Sigma)F}=\frac1{F^{-1}+\Sigma-u}.
\end{equation}
The CPA requires that the average over host sites ($u=0$) and impurity sites ($u=v$) return the medium. With $A=F^{-1}+\Sigma$,
\begin{equation}
F=\frac{1-c}{A}+\frac{c}{A-v}=\frac{A-(1-c)v}{A(A-v)} .
\end{equation}
Because $F^{-1}=A-\Sigma$, this means
\begin{equation}
A(A-v)=(A-\Sigma)\,[A-(1-c)v].
\end{equation}
Expand both sides. The $A^2$ terms cancel, and the terms in $vA$ combine to leave
\begin{equation}
\Sigma\,[A-(1-c)v]=cvA .
\end{equation}
Multiply by $F$ and use $AF=1+\Sigma F$:
\begin{equation}
\Sigma\,[1+\Sigma F-vF+cvF]=cv+cv\Sigma F .
\end{equation}
The term $cv\Sigma F$ appears on both sides and drops out. Multiplying the rest by $E-E_d$ gives
\begin{equation}
\Sigma\,\bigl[(E-E_d)(1+\Sigma F)-V^2F\bigr]=cV^2 .
\label{cpa}
\end{equation}
No approximation has been made beyond the CPA itself.

\subsection{Reduction at the band edge}

The host state at $\mathbf k=0$ has $\varepsilon=0$, so its energy in the medium satisfies $E-\Sigma(E)=0$. The argument of $F$ is then the host edge, even when $E$ itself lies well below it, and $F=F_c$ is real. Let $D=E-E_N$, so that $E-E_d=D+V^2F_c$. The bracket in (\ref{cpa}) becomes
\begin{align}
&(D+V^2F_c)(1+\Sigma F_c)-V^2F_c\nonumber\\
&\qquad=D(1+\Sigma F_c)+V^2F_c^2\,\Sigma .
\label{bracket}
\end{align}
Two terms stand between this and a simple pole. The first is small if $|\Sigma F_c|\ll1$. The second is small if $V^2F_c^2|\Sigma|\ll|D|$. On the lower branch $|D|=\Delta+|\Sigma|>|\Sigma|$, so $V^2F_c^2\ll1$ suffices. Then
\begin{equation}
\Sigma(E)\simeq\frac{cV^2}{E-E_N}.
\label{pole}
\end{equation}
Setting $E=\Sigma$ gives $E(E-E_N)=cV^2$, the eigenvalue equation of
\begin{equation}
\begin{pmatrix}0&\sqrt c\,V\\ \sqrt c\,V&E_N\end{pmatrix},
\end{equation}
with solutions
\begin{equation}
E_\pm=\tfrac12\left[E_N\pm\sqrt{\Delta^2+4cV^2}\right].
\label{bac}
\end{equation}
This is the band-anticrossing model.

The factor $\sqrt c$ has a direct meaning. The state $|\mathbf k=0\rangle$ has amplitude $N^{-1/2}$ on each site. The in-phase combination of the $cN$ impurity levels has amplitude $(cN)^{-1/2}$ on each of them. Their matrix element is $cN\cdot V\cdot N^{-1/2}(cN)^{-1/2}=\sqrt c\,V$.

\section{How the edge moves with concentration}

\subsection{Dilute limit: second-order repulsion}

Put $x=cV^2/\Delta^2$. For small $x$, $\sqrt{1+4x}=1+2x-2x^2+\dots$, so
\begin{equation}
E_-=\frac{\Delta}{2}\left(1-\sqrt{1+4x}\right)
=-\frac{V^2}{\Delta}c+\frac{V^4}{\Delta^3}c^2-\dots
\label{series}
\end{equation}
The coupling goes as $\sqrt c$, but the first shift is linear in $c$, because level repulsion is of second order in the coupling. The small denominator $\Delta$ makes it large: the slope is $-4/0.2=-20$~eV, or $-0.2$~eV per percent. Solving the CPA condition numerically at $c=10^{-5}$ gives $-19.98$~eV.

\subsection{Beyond the crossover}

The square root changes character when $4cV^2=\Delta^2$, that is at
\begin{equation}
c^*=\frac{\Delta^2}{4V^2}=\frac{0.04}{16}=0.25\,\% .
\end{equation}
For $c\gg c^*$ the edge follows $E_-\simeq\Delta/2-\sqrt c\,V$, and the $\sqrt c$ of the coupling becomes visible in the energy. The series (\ref{series}) converges only for $x\le1/4$, which is $c\le c^*$. Its quadratic coefficient is $16/0.008=2000$~eV. At $c=1\,\%$ that term alone would be $+0.2$~eV and would cancel the linear one, so the closed form (\ref{bac}) is needed.

Table~\ref{edges} compares the linear law, the anticrossing formula and the CPA edge, the last found numerically from the self-consistency condition.

\begin{table}[h]
\centering
\begin{tabular}{cccc}
$c$ (\%) & linear & $E_-$ & CPA edge\\
0.25 & $-0.0500$ & $-0.0414$ & $-0.0408$\\
1.00 & $-0.2000$ & $-0.1236$ & $-0.1199$\\
2.00 & $-0.4000$ & $-0.2000$ & $-0.1925$
\end{tabular}
\caption{Shift of the lower band edge in eV.}
\label{edges}
\end{table}

\subsection{What this means for a bowing parameter}

Bowing is usually described by subtracting $b\,c(1-c)$ from a straight line between the end compounds. With a flat reference line the effective parameter is
\begin{equation}
b_{\rm eff}(c)=\frac{|E_-|}{c(1-c)} .
\end{equation}
It tends to $V^2/\Delta=20$~eV as $c\to0$, and is 16.6, 12.5 and 10.2~eV at the three concentrations. A constant $b$ would require a slope $-b$ and a quadratic coefficient $+b$. Here they are $-20$ and $2000$~eV, so no constant $b$ describes the edge with this reference line.

\subsection{The same coupling with a remote level}

To separate the effect of the resonance from that of the coupling, keep $V=2$~eV and move the shifted level to 5~eV. The slope $-V^2/\Delta$ falls to $-0.8$~eV, twenty-five times smaller. In the CPA the shift at 2\,\% is 1.995 times that at 1\,\%, almost the factor 2 of a linear law. With the level at 0.2~eV the ratio is 1.605. At this fixed coupling, both the size and the curvature of the bowing therefore depend on how close the level is.

\section{The character of the edge state}

The eigenvector of the $2\times2$ matrix has nitrogen-to-host weight ratio $cV^2/(E_--E_N)^2$. The nitrogen weight is therefore
\begin{equation}
w=\frac{cV^2}{(E_--E_N)^2+cV^2}.
\end{equation}
At 1\,\% this is $0.04/(0.3236^2+0.04)=0.276$. For a host state of small energy $\varepsilon$ the pole form gives $E-\varepsilon=cV^2/(E-E_N)$. Differentiation yields
\begin{equation}
\frac{d\varepsilon}{dE}=1+\frac{cV^2}{(E-E_N)^2}=\frac1{1-w}
\end{equation}
at the edge. The effective mass is inversely proportional to $dE/d\varepsilon$, so in the pole form it rises by the factor 1.38. The dispersion of the CPA spectral peak gives 1.38 to 1.41 for $\varepsilon$ between 0.01 and 0.03~eV and 1.43 to 1.47 closer to the edge, depending on the broadening. Neither estimate contains nitrogen clusters, so neither is a prediction of the measured mass of GaAsN. The edge state becomes heavier because it spends part of its weight on levels that do not disperse.

The CPA spectral function at $\mathbf k=0$, iterated to self-consistency at an imaginary energy of 0.01~eV and integrated from $-0.4$ to 0.6~eV, has the fraction 0.75 of its weight below the midpoint of $E_\pm$. The anticrossing value is $1-w=0.72$.

\section{The corrections, one at a time}

All numbers in this section refer to $c=1\,\%$, where $E_-=-0.1236$~eV.

\subsection{The host shift of the level}

If $E_d$ were used in place of $E_N$, the distance would be 0.7055~eV and (\ref{bac}) would give
\begin{equation}
\tfrac12\left[0.7055-\sqrt{0.7055^2+0.16}\right]=-0.053\ \text{eV}.
\end{equation}
More than half of the edge shift would be lost. The level in the anticrossing model must be the one already dressed by the host.

\subsection{The two terms dropped from the bracket}

Restore the small terms of (\ref{bracket}) with $\Sigma=E$:
\begin{equation}
E(E-E_N)+E^2F_c\,(D+V^2F_c)=cV^2 .
\end{equation}
Write $E=E_-+\delta$ and keep first order in $\delta$ and in the small terms:
\begin{equation}
\delta=-\frac{E_-^2F_c\,(D+V^2F_c)}{2E_--E_N}.
\label{delta}
\end{equation}
Here $D=-0.3236$~eV and $2E_--E_N=-0.4472$~eV. The part with $D$ gives $+0.0014$~eV and the part with $V^2F_c^2=0.064$ gives $+0.0022$~eV. Both raise the edge, and together they are 3\,\% of the shift.

\subsection{Self-consistency}

The simpler choice $\Sigma=ct$ evaluates $F$ at $E$ instead of $E-\Sigma$. For $z=-s^2$ below the band, the parabolic density of states gives
\begin{align}
F(-s^2)-F_c&=\int_0^\infty\rho(\varepsilon)\frac{s^2}{\varepsilon(\varepsilon+s^2)}\,d\varepsilon\nonumber\\
&=\frac{s^2}{4\pi^2h^{3/2}}\int_0^\infty\frac{d\varepsilon}{\sqrt\varepsilon(\varepsilon+s^2)}
=\frac{s}{4\pi h^{3/2}},
\label{cusp}
\end{align}
because the last integral is $\pi/s$. With $\beta=V^2/(4\pi h^{3/2})=0.1125$~eV$^{1/2}$, the level appears raised by $\beta s$. At $s=\sqrt{0.1236}$ this is 0.040~eV. To first order, a rise of the level lifts the edge by $w$ times as much, here about 0.011~eV. Solving $E=ct(E)$ with the lattice $F$ gives $-0.1135$~eV, which is 0.010~eV above $E_-$ and 0.0065~eV above the CPA edge. The CPA has no such $\beta s$ shift at its root, because the edge state probes the medium at the medium's own edge.

\subsection{The rounding of the edge by disorder}

The root at $E=\Sigma$ is not quite the CPA band edge. Below the spectrum $z=E-\Sigma=-s^2$ is real. The local Green function must fall with energy there; since $dF/dz<0$, the physical branch has $dE/dz>0$. It ends where $dE/dz=0$, and beyond that point $\Sigma$ is complex and states exist.

Neglecting $\Sigma F$ in (\ref{cpa}) and using (\ref{cusp}), with $\Sigma=E+s^2$, gives
\begin{equation}
(E+s^2)(E-E_N-\beta s)=cV^2 .
\end{equation}
Let $E=E_-+\delta$ and keep the leading terms:
\begin{equation}
\delta\,(2E_--E_N)+s^2(E_--E_N)-\beta sE_-=0 .
\end{equation}
Since $cV^2=E_-(E_--E_N)$, the nitrogen weight can be written $w=E_-/(2E_--E_N)$. Hence
\begin{equation}
\delta=w\beta s-(1-w)s^2,\qquad
\delta_{\max}=\frac{w^2\beta^2}{4(1-w)} .
\label{lift}
\end{equation}
This is 0.33~meV; the full CPA gives 0.27~meV. This shift of the edge is negligible beside 0.12~eV. It is not the full width of the $\mathbf k=0$ line, which has a long tail above the edge: without broadening, the CPA weight within 0.3, 2, 10 and 50~meV of the edge is 0.15, 0.43, 0.60 and 0.69, out of 0.75 below the midpoint of $E_\pm$.

\subsection{The balance}

In eV, the contributions to the edge at 1\,\% are
\begin{align}
\text{linear repulsion}\quad&-0.2000\nonumber\\
\text{saturation in (\ref{bac})}\quad&+0.0764\nonumber\\
\text{terms dropped from (\ref{bracket})}\quad&+0.0036\nonumber\\
\text{rounding of the edge}\quad&+0.0003\nonumber
\end{align}
The sum is $-0.1197$~eV, against $-0.1199$~eV from the full CPA. The first two entries, both contained in the $2\times2$ matrix, carry the physics.

\section{Where the reduction weakens}

\subsection{Strong coupling}

A level near the edge is not enough. Take $V=6$~eV and $c=0.111\,\%$, which keeps $cV^2$ and $E_N$ unchanged. The anticrossing formula again gives $-0.124$~eV, but now $V^2F_c^2=0.575$ and the CPA edge is at $-0.098$~eV. The discrepancy is 21\,\% of the anticrossing shift, against 3\,\% before. The dropped terms move the root $E=\Sigma$ to $-0.107$~eV, and the rounding of the edge, which grows with $\beta$, adds 0.009~eV. The half-width of the level, 0.46~eV, now exceeds $\Delta$. Since $F_c$ scales as $1/h$, a heavier host band also weakens the reduction: $h=2/3$~eV with $V=2$~eV and $c=1\,\%$ has the same $V^2F_c^2$ and a discrepancy of 17\,\%, mostly from the dropped terms.

\subsection{The upper branch}

On the upper branch $D=E_+-E_N=|E_-|$ is smaller than $\Sigma=E_+$. The ratio of the second dropped term to $D$ is $0.064\times0.3236/0.1236=0.17$, so the pole form is less well justified. Equation (\ref{delta}) with $E_+$ in place of $E_-$ moves the root from 0.324 to 0.312~eV. Equation (\ref{lift}), with nitrogen weight 0.724, estimates the lower edge of the upper band 0.006~eV higher, at 0.318~eV; the full CPA condition confirms this edge, with a gap below it from 0.297 to 0.318~eV. The CPA spectral peak, at an imaginary energy of 0.01~eV, lies at 0.326~eV. It moves to 0.323 and 0.321~eV at 0.004 and 0.001~eV, so most of its distance from the edge comes from the broadening. Its closeness to $E_+$ is thus partly a cancellation and depends on the broadening chosen.

\subsection{Positions of the impurities}

The CPA treats one site at a time and omits pairs and larger clusters. Explicit positions can be kept by eliminating the host instead. For a finite periodic crystal, a $\mathbf k=0$ source gives the impurity amplitudes through
\begin{equation}
M_{ij}=(z-E_d)\delta_{ij}-V^2G^0_{ij}(z),
\end{equation}
where $G^0$ is the host Green function between impurity sites. The source produces the host amplitude $1/(z\sqrt N)$ on every site, and each level $j$ adds $G^0_{ij}Vd_j$ at site $i$. Then $(z-E_d)d_i=V\psi_i$ becomes $\sum_jM_{ij}d_j=V/(z\sqrt N)$. The wave the levels re-emit has the $\mathbf k=0$ component $(V/(z\sqrt N))\sum_i d_i$, and adding it to $1/z$ yields
\begin{equation}
G_{\mathbf k=0}(z)=\frac1z+\frac{V^2}{Nz^2}\sum_{ij}(M^{-1})_{ij}.
\end{equation}

This was solved for $24^3$ sites and averaged over six random arrangements, with an imaginary energy of 0.01~eV. With 35, 138 and 276 impurities (about 0.25, 1 and 2\,\%) the spectral peaks lie at $-0.0396$, $-0.1175$ and $-0.1885$~eV. The anticrossing values are $-0.0419$, $-0.1235$ and $-0.1998$~eV. At 1\,\% the CPA peak with the same broadening is at $-0.1182$~eV. Its agreement to 0.001~eV with these six arrangements is partly chance: other sets of six give $-0.113$ to $-0.116$~eV. The peak also depends on the cell size, lying near $-0.111$, $-0.116$ and $-0.117$~eV for $16^3$, $32^3$ and $48^3$ sites, and so approaching the CPA value. In this model and at this concentration, then, what the CPA omits moves the main $\mathbf k=0$ peak by no more than a few meV. The calculation does not resolve rare clusters, whose states can form a tail below the edge, and a quantitative gap for GaAs would also need its real bands and nitrogen coupling.
